# Why an interaction correction to σ_xx alone gives parabolic negative magnetoresistance: a numerical check

```python
"""Magnetoresistance from a correction to sigma_xx alone.

Result under test: adding dsigma to sigma_xx = sigma_yy of a Drude tensor,
and nothing to sigma_xy, changes the resistivity to first order by
    drho_xx = rho0^2 * ((mu*B)^2 - 1) * dsigma.
Symbols: n sheet density, mu mobility, B field magnitude (along -z),
b = mu*B, sigma0 = n*e*mu, rho0 = 1/sigma0, eps = dsigma/sigma0,
tau transport time, K interaction amplitude (an input).
Tensors have the form [[sxx, sxy], [-sxy, sxx]]. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

e, h, hbar, kB = const.e, const.h, const.hbar, const.k
muB = const.physical_constants["Bohr magneton"][0]


def tensor(sxx, sxy):
    return np.array([[sxx, sxy], [-sxy, sxx]])


def drude(density, mobility, B):
    b = mobility * B
    s0 = density * e * mobility
    return tensor(s0 / (1 + b * b), s0 * b / (1 + b * b))


def drude_from_motion(density, mobility, B):
    """Time integral of the damped, rotating velocity (time in units of tau)."""
    b = mobility * B
    s0 = density * e * mobility
    c = quad(lambda s: np.exp(-s) * np.cos(b * s), 0, 45, limit=300)[0]
    d = quad(lambda s: np.exp(-s) * np.sin(b * s), 0, 45, limit=300)[0]
    return tensor(s0 * c, s0 * d)


# Example parameters (round values, GaAs-like regime)
n = 2.0e15
mu = 2.0
mass = 0.067 * const.m_e
K = 0.5
g_factor = 0.44
temperatures = [0.5, 1.0, 2.0]

sigma0 = n * e * mu
rho0 = 1 / sigma0
tau = mass * mu / e
G = e**2 / (np.pi * h)


def dsigma_at(T):
    return K * G * np.log(kB * T * tau / hbar)


def rho_corrected(B, dsigma):
    return np.linalg.inv(drude(n, mu, B) + dsigma * np.eye(2))


# Drude tensor against the integral over the motion
for B in (0.0, 0.2, 0.5, 1.3):
    assert np.allclose(drude_from_motion(n, mu, B), drude(n, mu, B),
                       rtol=1e-7, atol=1e-10 * sigma0)

# First-order law: error of the linearized inverse must be quadratic
for B in (0.1, 0.75, 1.0):
    errors = []
    for eps in (-1e-3, -5e-4):
        change = rho_corrected(B, eps * sigma0)[0, 0] - rho0
        law = rho0**2 * ((mu * B)**2 - 1) * eps * sigma0
        assert abs(change / law - 1) < 0.02
        errors.append(change - law)
    assert abs(errors[0] / errors[1] - 4) < 0.05

# General correction, including sigma_xy, by central differences
for B in (0.2, 0.5, 0.9):
    for a, c in ((1.0, 0.0), (0.0, 1.0), (-0.7, 0.4)):
        step = 1e-5 * sigma0
        base = drude(n, mu, B)
        plus = np.linalg.inv(base + step * tensor(a, c))[0, 0]
        minus = np.linalg.inv(base - step * tensor(a, c))[0, 0]
        b = mu * B
        formula = rho0**2 * ((b * b - 1) * a - 2 * b * c)
        assert abs((plus - minus) / (2 * step) - formula) < 1e-7 * rho0**2

# Changed scattering time or density: shift, but no magnetoresistance
fields = np.array([0.0, 0.25, 0.5, 1.0])
rho_tau = [np.linalg.inv(drude_from_motion(n, 0.97 * mu, B))[0, 0]
           for B in fields]
rho_den = [np.linalg.inv(drude_from_motion(0.97 * n, mu, B))[0, 0]
           for B in fields]
for values in (rho_tau, rho_den):
    assert np.ptp(values) < 1e-7 * rho0
    assert values[0] > 1.02 * rho0

# Exact magnetoresistance, initial curvature and Hall change
for T in temperatures:
    ds = dsigma_at(T)
    eps = ds / sigma0
    zero = rho_corrected(0, ds)[0, 0]
    for B in (0.3, 0.8, 1.5):
        b = mu * B
        exact = rho0 * eps * b**2 / (
            (1 + eps) * ((1 + eps)**2 + eps**2 * b**2))
        assert np.isclose(rho_corrected(B, ds)[0, 0] - zero, exact, rtol=1e-9)
    small_B = 0.01
    curvature = (rho_corrected(small_B, ds)[0, 0] - zero) / small_B**2
    assert np.isclose(curvature, rho0**2 * mu**2 * ds / (1 + eps)**3,
                      rtol=1e-5)
    assert curvature < 0
tiny = -1e-5
hall_change = rho_corrected(0.7, tiny * sigma0)[1, 0] / (rho0 * mu * 0.7) - 1
assert abs(hall_change / (-2 * tiny) - 1) < 1e-3

# Crossing of the coldest and warmest curves
ds_cold, ds_warm = dsigma_at(temperatures[0]), dsigma_at(temperatures[-1])
B_cross = brentq(lambda B: rho_corrected(B, ds_cold)[0, 0]
                 - rho_corrected(B, ds_warm)[0, 0], 0.2, 0.8)
b_cross_estimate = 1 + (ds_cold + ds_warm) / sigma0
assert abs(mu * B_cross - b_cross_estimate) < 0.01

# Field where the corrected sigma_xx vanishes
ds = dsigma_at(1.0)
eps = ds / sigma0
B_limit = brentq(lambda B: (drude(n, mu, B)[0, 0] + ds) / sigma0, 0.1, 20)
assert np.isclose((mu * B_limit)**2, 1 / abs(eps) - 1, rtol=1e-8)

# Sizes of neglected effects
kF = np.sqrt(2 * np.pi * n)
mean_free_path = hbar * kF * tau / mass
fermi_energy = (hbar * kF)**2 / (2 * mass)
B_transport = hbar / (2 * e * mean_free_path**2)


def oscillation(B, T, lifetime_ratio):
    """Relative Shubnikov-de Haas amplitude; ratio = tau_quantum/tau."""
    wc = e * B / mass
    X = 2 * np.pi**2 * kB * T / (hbar * wc)
    return 4 * X / np.sinh(X) * np.exp(-np.pi / (wc * tau * lifetime_ratio))


print(f"density n = {n*1e-4:.2e} cm^-2")
print(f"mobility mu = {mu*1e4:.0f} cm^2/Vs")
print(f"effective mass = {mass/const.m_e:.3f} m_e; K = {K:.2f}")
print(f"transport time tau = {tau*1e12:.4f} ps")
print(f"sigma0 = {sigma0*1e6:.2f} uS; rho0 = {rho0:.2f} ohm per square")
print(f"e^2/(pi h) = {G*1e6:.3f} uS")
print(f"field with mu B = 1: {1/mu:.3f} T")
for T in temperatures:
    d = dsigma_at(T)
    print(f"T = {T:.1f} K: kB T tau/hbar = {kB*T*tau/hbar:.4f}, "
          f"dsigma = {d*1e6:.3f} uS, eps = {d/sigma0:.5f}")
    print(f"  rho_xx(0) = {rho_corrected(0, d)[0,0]:.2f} ohm, "
          f"rho_xx(1 T) = {rho_corrected(1, d)[0,0]:.2f} ohm")
print("T = 1 K, change rho_xx(B)-rho_xx(0), exact and first order:")
for B in (0.25, 0.5, 0.75, 1.0):
    exact = rho_corrected(B, ds)[0, 0] - rho_corrected(0, ds)[0, 0]
    print(f"  B = {B:.2f} T: {exact:.2f} ohm; "
          f"{rho0**2*(mu*B)**2*ds:.2f} ohm")
D = drude(n, mu, 1.0)
R = rho_corrected(1.0, ds)
print(f"1 T, 1 K: Drude sigma_xx = {D[0,0]*1e6:.3f} uS, "
      f"sigma_xy = {D[0,1]*1e6:.3f} uS")
print(f"1 T, 1 K: corrected sigma_xx = {(D[0,0]+ds)*1e6:.3f} uS")
print(f"1 T, 1 K: first-order drho_xx = {rho0**2*3*ds:.2f} ohm, "
      f"exact = {R[0,0]-rho0:.2f} ohm" if np.isclose(mu, 2.0) else "")
print(f"1 T, 1 K: relative Hall change = {R[1,0]/(rho0*mu)-1:.5f}; "
      f"-2 eps = {-2*eps:.5f}")
print(f"curvature factor 1/(1+eps)^3 at 1 K = {1/(1+eps)**3:.4f}")
print(f"crossing of 0.5 K and 2 K curves: B = {B_cross:.4f} T, "
      f"mu B = {mu*B_cross:.4f}")
print(f"crossing estimate 1+eps1+eps2 = {b_cross_estimate:.4f}")
print(f"corrected sigma_xx vanishes at 1 K: B = {B_limit:.3f} T")
print(f"mobility cut by 3%: rho_xx(0) = {rho_tau[0]:.2f} ohm, "
      f"rho_xx(1 T) = {rho_tau[-1]:.2f} ohm")
print(f"density cut by 3%: rho_xx(0) = {rho_den[0]:.2f} ohm, "
      f"rho_xx(1 T) = {rho_den[-1]:.2f} ohm")
print("Neglected effects:")
print(f"  kF l = {kF*mean_free_path:.2f}; l = {mean_free_path*1e9:.1f} nm")
print(f"  Fermi energy = {fermi_energy/e*1e3:.3f} meV; "
      f"kB T/EF at 1 K = {kB/fermi_energy:.4f}")
print(f"  Zeeman/kBT at 1 K (rough g = {g_factor}): "
      f"0.5 T {g_factor*muB*0.5/kB:.3f}, 1 T {g_factor*muB/kB:.3f}")
print(f"  weak-localization transport field = {B_transport*1e3:.2f} mT")
print(f"  weak-localization prefactor e^2/(pi h), without its factor ln(tau_phi/tau), over |dsigma| at 1 K = "
      f"{G/abs(ds):.3f}")
print(f"  unit constant beside the logarithm at 1 K: relative change "
      f"{1/abs(np.log(kB*tau/hbar)):.3f}")
for ratio in (1 / 3, 1.0):
    print(f"  oscillation/rho0 at 1 K, tau_q/tau = {ratio:.2f}: "
          f"0.5 T {oscillation(0.5, 1, ratio):.2e}, "
          f"1 T {oscillation(1.0, 1, ratio):.2e}")
print("all good")
```

It prints:

```
density n = 2.00e+11 cm^-2
mobility mu = 20000 cm^2/Vs
effective mass = 0.067 m_e; K = 0.50
transport time tau = 0.7619 ps
sigma0 = 640.87 uS; rho0 = 1560.38 ohm per square
e^2/(pi h) = 12.331 uS
field with mu B = 1: 0.500 T
T = 0.5 K: kB T tau/hbar = 0.0499, dsigma = -18.487 uS, eps = -0.02885
  rho_xx(0) = 1606.73 ohm, rho_xx(1 T) = 1410.85 ohm
T = 1.0 K: kB T tau/hbar = 0.0997, dsigma = -14.213 uS, eps = -0.02218
  rho_xx(0) = 1595.77 ohm, rho_xx(1 T) = 1448.02 ohm
T = 2.0 K: kB T tau/hbar = 0.1995, dsigma = -9.939 uS, eps = -0.01551
  rho_xx(0) = 1584.96 ohm, rho_xx(1 T) = 1483.61 ohm
T = 1 K, change rho_xx(B)-rho_xx(0), exact and first order:
  B = 0.25 T: -9.25 ohm; -8.65 ohm
  B = 0.50 T: -36.99 ohm; -34.61 ohm
  B = 0.75 T: -83.18 ohm; -77.86 ohm
  B = 1.00 T: -147.75 ohm; -138.42 ohm
1 T, 1 K: Drude sigma_xx = 128.174 uS, sigma_xy = 256.348 uS
1 T, 1 K: corrected sigma_xx = 113.961 uS
1 T, 1 K: first-order drho_xx = -103.82 ohm, exact = -112.36 ohm
1 T, 1 K: relative Hall change = 0.04373; -2 eps = 0.04435
curvature factor 1/(1+eps)^3 at 1 K = 1.0696
crossing of 0.5 K and 2 K curves: B = 0.4787 T, mu B = 0.9574
crossing estimate 1+eps1+eps2 = 0.9556
corrected sigma_xx vanishes at 1 K: B = 3.320 T
mobility cut by 3%: rho_xx(0) = 1608.64 ohm, rho_xx(1 T) = 1608.64 ohm
density cut by 3%: rho_xx(0) = 1608.64 ohm, rho_xx(1 T) = 1608.64 ohm
Neglected effects:
  kF l = 16.54; l = 147.6 nm
  Fermi energy = 7.146 meV; kB T/EF at 1 K = 0.0121
  Zeeman/kBT at 1 K (rough g = 0.44): 0.5 T 0.148, 1 T 0.296
  weak-localization transport field = 15.11 mT
  weak-localization prefactor e^2/(pi h), without its factor ln(tau_phi/tau), over |dsigma| at 1 K = 0.868
  unit constant beside the logarithm at 1 K: relative change 0.434
  oscillation/rho0 at 1 K, tau_q/tau = 0.33: 0.5 T 1.81e-04, 1 T 3.07e-02
  oscillation/rho0 at 1 K, tau_q/tau = 1.00: 0.5 T 9.69e-02, 1 T 7.11e-01
all good
```
